# When 0.01 Percent of a Contact Carries Half the Current: a program that tests the result

```python
# Result under test: low-barrier regions covering a fraction f of a contact,
# with barrier lower by delta, carry half the thermionic current at
#     T_half = delta / (k ln((1-f)/f)),   about 252 K for f=1e-4, delta=0.2 eV.
# Large regions conduct in parallel, with equal Richardson constants.
# Symbols: phi = barrier, bend = band bending, gap = band edge minus Fermi
# level in the bulk, field = slope of the band at the interface (eV/nm).
# Flux integrals use atomic units; device estimates use eV and nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar

k_eV = sc.k / sc.e
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
au_current = sc.physical_constants["atomic unit of current"][0]
au_velocity = sc.physical_constants["atomic unit of velocity"][0] * 100
hbar2_over_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # eV nm^2

# Inputs: rough values typical of n-type silicon
phi_high, phi_low = 0.80, 0.60
delta = phi_high - phi_low
radius_contact, radius_patch = 1.0e6, 1.0e4              # nm
fraction = (radius_patch / radius_contact)**2
doping_cm3, eps_r, mobility = 1e16, 11.7, 1500.0
m_t, m_l = 0.19, 0.92
bias, wafer_cm = 0.1, 0.05
log_area = np.log((1 - fraction) / fraction)


def half_temperature(step, gain=1.0):
    """gain = extra factor of low-region over high-region current density."""
    return step / (k_eV * (log_area - np.log(gain)))


def share(temp):
    return 1 / (1 + (1 - fraction) / fraction * np.exp(-delta / (k_eV * temp)))


T_half = half_temperature(delta)
kT = k_eV * T_half


# Flux and density from their definitions, in atomic units
def gaussian(mass, t):
    edge = 10 * np.sqrt(mass * t)
    return quad(lambda p: np.exp(-p*p / (2*mass*t)), -edge, edge)[0]


def flux(bend_eV, gap_eV, temp):
    t, bend = k_eV * temp / hartree, bend_eV / hartree
    total = 0.0
    for number, mx, my, mz in ((2, m_l, m_t, m_t), (4, m_t, m_t, m_l)):
        lo, hi = np.sqrt(2*mx*bend), np.sqrt(2*mx*(bend + 40*t))
        along = quad(lambda p: p/mx * np.exp(-p*p / (2*mx*t)), lo, hi,
                     epsabs=0, epsrel=1e-10)[0]
        total += number * along * gaussian(my, t) * gaussian(mz, t)
    return 2 / (2*np.pi)**3 * np.exp(-gap_eV / (k_eV*temp)) * total


t_au = kT / hartree
density_au = 12 / (2*np.pi)**3 * gaussian(m_l, t_au) * gaussian(m_t, t_au)**2
density_cm3 = density_au / (bohr_nm * 1e-7)**3
gap = kT * np.log(density_cm3 / doping_cm3)


def net_flux(phi, volts, temp):
    return flux(phi - gap - volts, gap, temp) - flux(phi - gap, gap, temp)


mass_R = 2*m_t + 4*np.sqrt(m_t*m_l)


def emission(phi, temp):
    t = k_eV * temp / hartree
    return mass_R * t*t / (2*np.pi**2) * np.exp(-phi / (k_eV*temp))


for phi in (phi_low, phi_high):
    for temp in (220.0, 300.0):
        expected = emission(phi, temp) * np.expm1(bias / (k_eV*temp))
        assert abs(net_flux(phi, bias, temp) / expected - 1) < 1e-7


def imbalance(temp, volts):
    low = fraction * net_flux(phi_low, volts, temp)
    high = (1 - fraction) * net_flux(phi_high, volts, temp)
    return low / (low + high) - 0.5


roots = [brentq(imbalance, 180, 350, args=(v,)) for v in (bias, -0.5)]
assert max(abs(r - T_half) for r in roots) < 1e-3
assert abs(T_half - 252) < 0.5
assert imbalance(200, bias) > 0 > imbalance(300, bias)
slope = (imbalance(T_half + 0.1, bias) - imbalance(T_half - 0.1, bias)) / 0.2
slope_formula = -delta / (4 * k_eV * T_half**2)
assert abs(slope / slope_formula - 1) < 1e-3
for temp in (200.0, 300.0):
    assert abs(imbalance(temp, bias) + 0.5 - share(temp)) < 1e-6

# Depletion layers at the chosen bias
coulomb = sc.e / (4*np.pi*sc.epsilon_0) * 1e9 / eps_r    # eV nm
doping_nm3 = doping_cm3 * 1e-21


def depletion(phi):
    bend = phi - gap - bias
    width = np.sqrt(bend / (2*np.pi*coulomb*doping_nm3))
    return bend, width, 2*bend/width


bend_h, width_h, field_h = depletion(phi_high)
bend_l, width_l, field_l = depletion(phi_low)


# Image force and tunnelling through the rounded barrier. The tunnelling gain
# is semiclassical and uses the light mass m_t for every valley. It leaves out
# quantum reflection at the metal side, which can cut the current to less than
# half its ideal value, so the sign of the resulting temperature shift is not
# established.
def barrier_top(bend, width):
    def energy(x):
        return bend * (1 - x/width)**2 - coulomb / (4*x)
    best = minimize_scalar(lambda x: -energy(x), bounds=(0.3, 20),
                           method="bounded", options={"xatol": 1e-8})
    return energy, best.x, energy(best.x)


nodes, weights = np.polynomial.legendre.leggauss(160)
angle, angle_w = nodes * np.pi/2, weights * np.pi/2


def tunnel_gain(bend, width):
    energy, x_top, top = barrier_top(bend, width)
    h = 0.01
    curvature = -(energy(x_top+h) - 2*top + energy(x_top-h)) / h**2
    quantum = np.sqrt(hbar2_over_m / m_t * curvature)
    depth = np.linspace(1e-6, 0.2, 401)
    through = []
    for d in depth:
        level = top - d
        left = brentq(lambda x: energy(x) - level, 1e-4, x_top)
        right = brentq(lambda x: energy(x) - level, x_top, width)
        half = (right - left) / 2
        x = (right + left) / 2 + half * np.sin(angle)
        kappa = np.sqrt(2*m_t/hbar2_over_m * np.maximum(energy(x)-level, 0))
        action = 2 * np.sum(angle_w * kappa * half * np.cos(angle))
        through.append(np.exp(d/kT) / (1 + np.exp(action)))
    below = simpson(np.array(through), x=depth)
    above = quad(lambda e: np.exp(-e/kT) / (1 + np.exp(-2*np.pi*e/quantum)),
                 0, 40*kT, epsabs=1e-12, limit=200)[0]
    y = quantum / (2*kT)
    return (below + above) / kT, y / np.sin(y)


image_h, image_l = np.sqrt(coulomb*field_h), np.sqrt(coulomb*field_l)
for bend, width, image in ((bend_h, width_h, image_h),
                           (bend_l, width_l, image_l)):
    assert abs((bend - barrier_top(bend, width)[2]) / image - 1) < 0.02
tunnel_h, parabola_h = tunnel_gain(bend_h, width_h)
tunnel_l, parabola_l = tunnel_gain(bend_l, width_l)
# the parabola ignores the skew of the barrier, hence the loose tolerance
assert abs(tunnel_h - parabola_h) < 0.05
assert abs(tunnel_l - parabola_l) < 0.05

# Drift and diffusion in series with emission, at constant mobility. This is only
# a rough estimate: near the interface the band falls by kT within much less than
# a mean free path, and velocity saturation is left out.
v_emission = mass_R * t_au**2 / (2*np.pi**2) / density_au * au_velocity


def v_diffusion(bend, width):
    length = quad(lambda z: np.exp((bend*(1-z/width)**2 - bend)/kT),
                  0, width, points=[5*kT*width/(2*bend)])[0]
    return mobility * kT / (length * 1e-7)


series_h = 1 / (1 + v_emission / v_diffusion(bend_h, width_h))
series_l = 1 / (1 + v_emission / v_diffusion(bend_l, width_l))


# Strip at the patch edge closed by the neighbouring high barrier, without the
# image force, which would raise the loss to roughly 0.6 percent of the current
# and lower the combined temperature T_all by a further 0.1 K
def neighbour(q, z):
    return delta * np.arctan2(z, q) / np.pi


h = 0.05
laplacian = (neighbour(12+h, 9) + neighbour(12-h, 9) + neighbour(12, 9+h)
             + neighbour(12, 9-h) - 4*neighbour(12, 9)) / h**2
assert abs(laplacian) < 1e-8
assert abs(neighbour(5, 0)) < 1e-12 and abs(neighbour(-5, 0) - delta) < 1e-12
depths = np.linspace(0, width_l, 6001)


def extra_barrier(q):
    path = bend_l * (1 - depths/width_l)**2 + neighbour(q, depths)
    return path.max() - bend_l


strip = delta / (np.pi * field_l)
assert extra_barrier(1.1*strip) < 1e-6 and extra_barrier(0.5*strip) > 0.005
distances = np.linspace(1e-3, 2*strip, 801)
lost = np.array([-np.expm1(-extra_barrier(q)/kT) for q in distances])
lost_width = simpson(lost, x=distances)
assert 0 < lost_width < strip
edge_gain = (1 - lost_width/radius_patch)**2

T_image = half_temperature(delta - image_h + image_l)
T_tunnel = half_temperature(delta, tunnel_l/tunnel_h)
T_series = half_temperature(delta, series_l/series_h)
T_edge = half_temperature(delta, edge_gain)
T_all = half_temperature(delta - image_h + image_l,
                         tunnel_l/tunnel_h * series_l/series_h * edge_gain)
assert max(T_image, T_tunnel, T_series, T_edge) < T_half

# Currents of the worked example
to_A_cm2 = au_current / (bohr_nm*1e-7)**2
J_low = net_flux(phi_low, bias, T_half) * to_A_cm2
J_high = net_flux(phi_high, bias, T_half) * to_A_cm2
area = np.pi * (radius_contact*1e-7)**2
I_low, I_high = J_low*area*fraction, J_high*area*(1-fraction)
assert abs(I_low/I_high - 1) < 1e-6
resistivity = 1 / (sc.e * doping_cm3 * mobility)
drop = J_low * resistivity * wafer_cm
assert drop < 0.01 * kT
occupation = np.exp(-(phi_low - bias)/kT)
richardson = mass_R/(2*np.pi**2) * (k_eV/hartree)**2 * to_A_cm2

print(f"high barrier {phi_high:.2f} eV, low barrier {phi_low:.2f} eV")
print(f"contact radius {radius_contact:.0f} nm, patch {radius_patch:.0f} nm")
print(f"area fraction of patch: {fraction:.6f}")
print(f"doping {doping_cm3:.1e} cm^-3, relative permittivity {eps_r}")
print(f"masses m_t {m_t}, m_l {m_l} (electron masses)")
print(f"mobility {mobility:.0f} cm2/Vs, wafer thickness {wafer_cm} cm")
print(f"forward bias: {bias:.2f} V")
print(f"area ratio (1-f)/f: {(1-fraction)/fraction:.1f}")
print(f"logarithm of area ratio: {log_area:.5f}")
print(f"kT at half share: {kT:.6f} eV")
print(f"half-share temperature, formula: {T_half:.3f} K")
print(f"same from flux quadrature, forward 0.1 V: {roots[0]:.3f} K")
print(f"same from flux quadrature, reverse 0.5 V: {roots[1]:.3f} K")
for temp in (200.0, 252.0, 300.0):
    print(f"share of low region at {temp:.0f} K: {100*share(temp):.2f} percent")
print(f"slope of share at half: {100*slope:.3f} percentage points per K")
print(f"Richardson mass M: {mass_R:.3f} electron masses")
print(f"Richardson constant: {richardson:.1f} A/(cm2 K2)")
print(f"current density low {J_low:.3e}, high {J_high:.3e} A/cm2")
print(f"current low {I_low:.3e}, high {I_high:.3e} A")
print(f"band edge above bulk Fermi level: {gap:.4f} eV")
print(f"band bending high {bend_h:.4f}, low {bend_l:.4f} eV")
print(f"depletion width high {width_h:.1f}, low {width_l:.1f} nm")
print(f"interface field high {field_h*10:.4f}, low {field_l*10:.4f} MV/cm")
print(f"image lowering high {image_h:.5f}, low {image_l:.5f} eV")
print(f"half-share T with image force: {T_image:.2f} K")
print(f"semiclassical tunnelling gain high {tunnel_h:.4f}, low {tunnel_l:.4f}")
print(f"half-share T with semiclassical tunnelling: {T_tunnel:.2f} K")
print(f"diffusion factor high {series_h:.4f}, low {series_l:.4f}")
print(f"half-share T with diffusion: {T_series:.2f} K")
print(f"closed edge strip {strip:.2f} nm, lost width {lost_width:.2f} nm")
print(f"current lost at patch edge, without image force: {100*(1-edge_gain):.3f} percent")
print(f"half-share T with edge loss: {T_edge:.2f} K")
print(f"half-share T with these four effects: {T_all:.2f} K")
print(f"largest wafer voltage drop: {drop:.2e} V")
print(f"largest occupation at barrier top: {occupation:.2e}")
print(f"T if low Richardson constant is halved: {half_temperature(delta, 0.5):.1f} K")
print(f"T if low Richardson constant is doubled: {half_temperature(delta, 2):.1f} K")
print("all tests passed")
```

Running it gives:

```
high barrier 0.80 eV, low barrier 0.60 eV
contact radius 1000000 nm, patch 10000 nm
area fraction of patch: 0.000100
doping 1.0e+16 cm^-3, relative permittivity 11.7
masses m_t 0.19, m_l 0.92 (electron masses)
mobility 1500 cm2/Vs, wafer thickness 0.05 cm
forward bias: 0.10 V
area ratio (1-f)/f: 9999.0
logarithm of area ratio: 9.21024
kT at half share: 0.021715 eV
half-share temperature, formula: 251.992 K
same from flux quadrature, forward 0.1 V: 251.992 K
same from flux quadrature, reverse 0.5 V: 251.992 K
share of low region at 200 K: 91.64 percent
share of low region at 252 K: 49.99 percent
share of low region at 300 K: 18.64 percent
slope of share at half: -0.914 percentage points per K
Richardson mass M: 2.052 electron masses
Richardson constant: 246.6 A/(cm2 K2)
current density low 1.551e-03, high 1.551e-07 A/cm2
current low 4.872e-09, high 4.872e-09 A
band edge above bulk Fermi level: 0.1662 eV
band bending high 0.5338, low 0.3338 eV
depletion width high 262.7, low 207.8 nm
interface field high 0.0406, low 0.0321 MV/cm
image lowering high 0.02236, low 0.01989 eV
half-share T with image force: 248.87 K
semiclassical tunnelling gain high 1.0777, low 1.0522
half-share T with semiclassical tunnelling: 251.34 K
diffusion factor high 0.9280, low 0.9095
half-share T with diffusion: 251.44 K
closed edge strip 19.81 nm, lost width 10.75 nm
current lost at patch edge, without image force: 0.215 percent
half-share T with edge loss: 251.93 K
half-share T with these four effects: 247.63 K
largest wafer voltage drop: 3.23e-05 V
largest occupation at barrier top: 1.00e-10
T if low Richardson constant is halved: 234.4 K
T if low Richardson constant is doubled: 272.5 K
all tests passed
```
